# Transverse field of an undoped double-gate silicon film below threshold: verification in Python

```python
"""
Result under test: an undoped silicon film between two oxides, with tied gates
of different work function, has in subthreshold the uniform transverse field
    E = dW / (t_si + 2 (k_si/k_ox) t_ox),
dW = work-function difference divided by the elementary charge (V),
t_si, t_ox = film and oxide thickness (nm), k_si, k_ox = relative permittivities.
The field points from the low- to the high-work-function gate.
Internal units: nm, V, elementary charge. Field: 1 V/nm = 10 MV/cm.
Potential zero: intrinsic level of silicon at the source Fermi level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

# Inputs; material parameters are rough typical values.
T_SI, T_OX, DW = 10.0, 1.0, 1.1
K_SI, K_OX = 11.7, 3.9
TEMP = 300.0
N_I = 1e10 * 1e-21              # intrinsic density, nm^-3
GAP = 1.12                      # silicon gap, eV
EPS0 = const.epsilon_0 / const.e * 1e-9       # e/(V nm)
EPS_SI = K_SI * EPS0
VT = const.k * TEMP / const.e
HB2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
RATIO = K_SI / K_OX


def field_formula(dw, t_si, t_ox):
    return dw / (t_si + 2 * RATIO * t_ox)


def mesh(t_si, t_ox, h):
    """Face permittivities and silicon width belonging to each node."""
    n_ox, n_si = round(t_ox / h), round(t_si / h)
    eps = EPS0 * np.r_[np.full(n_ox, K_OX), np.full(n_si, K_SI),
                       np.full(n_ox, K_OX)]
    width = np.zeros(len(eps) + 1)
    width[n_ox:n_ox + n_si + 1] = h
    width[[n_ox, n_ox + n_si]] = h / 2
    return n_ox, n_si, eps, width


def solve_film(vg, dw=DW, t_si=T_SI, t_ox=T_OX, acceptors=0.0, h=0.02):
    """Nonlinear Poisson equation with electrons and holes, by Newton steps.

    Boltzmann statistics: only indicative at vg = 0.5 V, where the electrons
    at the front surface are degenerate.
    """
    n_ox, n_si, eps, width = mesh(t_si, t_ox, h)
    phi = np.linspace(vg + dw / 2, vg - dw / 2, len(width))
    w = width[1:-1]
    for _ in range(300):
        inner = phi[1:-1]
        charge = 2 * N_I * np.sinh(inner / VT) + acceptors
        residual = np.diff(eps * np.diff(phi) / h) - w * charge
        bands = np.zeros((3, len(inner)))
        bands[0, 1:] = eps[1:-1] / h
        bands[2, :-1] = eps[1:-1] / h
        bands[1] = (-(eps[:-1] + eps[1:]) / h
                    - w * 2 * N_I * np.cosh(inner / VT) / VT)
        step = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(step))
        phi[1:-1] += step * min(1.0, 0.1 / max(largest, 1e-30))
        if largest < 1e-10:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    # Displacement / EPS_SI, including the oxide faces next to the film,
    # gives the silicon field up to both surfaces.
    field = (-eps * np.diff(phi) / h / EPS_SI)[n_ox - 1:n_ox + n_si + 1]
    density = width * N_I * np.exp(phi / VT)
    x = (np.arange(len(phi)) - n_ox) * h
    sheet = density.sum()
    return {"field": field, "mid": field[len(field) // 2], "sheet": sheet,
            "centroid": (x * density).sum() / sheet,
            "phi_mid": phi[len(phi) // 2]}


# Main result and its numerical counterpart
E0 = field_formula(DW, T_SI, T_OX)
E_ox = RATIO * E0
L_eff = T_SI + 2 * RATIO * T_OX
zero = solve_film(0.0)
plus, minus = solve_film(0.1), solve_film(-0.1)
assert np.max(np.abs(zero["field"] / E0 - 1)) < 1e-3
assert zero["mid"] > 0 and zero["centroid"] < T_SI / 2
assert abs(plus["mid"] / E0 - 1) < 5e-3
assert abs(minus["mid"] / E0 - 1) < 5e-3
assert abs(plus["phi_mid"] - zero["phi_mid"] - 0.1) < 1e-3
other = solve_film(0.0, dw=0.6, t_si=6.0, t_ox=1.5)
assert abs(other["mid"] / field_formula(0.6, 6.0, 1.5) - 1) < 1e-3

# Mobile charge and the bias limit of the uniform field
phi_front = DW / 2 - E_ox * T_OX
sheet0 = N_I * VT / E0 * np.exp(phi_front / VT) * (1 - np.exp(-E0 * T_SI / VT))
assert abs(zero["sheet"] / sheet0 - 1) < 0.01


def worst_error(vg):
    return np.max(np.abs(solve_film(vg)["field"] / E0 - 1))


vg_limit = brentq(lambda v: worst_error(v) - 0.01, 0.05, 0.3, xtol=1e-6)
sheet_position = RATIO * T_OX + VT / E0
sheet_limit = 0.01 * EPS_SI * E0 / (1 - sheet_position / L_eff)
assert abs(solve_film(vg_limit)["sheet"] / sheet_limit - 1) < 0.03
assert abs(worst_error(-vg_limit) - 0.01) < 1e-4      # hole-side mirror limit
strong = solve_film(0.5)
assert strong["mid"] < 0.8 * E0

# Residual doping
N_RES = 1e15 * 1e-21
doped = solve_film(0.0, acceptors=N_RES)
spread = (doped["field"][0] - doped["field"][-1]
          - zero["field"][0] + zero["field"][-1])
doping_change = N_RES * T_SI / EPS_SI
assert abs(spread / doping_change - 1) < 0.02

# Polysilicon gate depletion with Fermi-Dirac statistics, at fixed DW.
# The local density leaves out quantum repulsion of carriers from the oxide.
N_GATE, N_BAND = 1e20 * 1e-21, 2.9e19 * 1e-21
Y_STEP = 0.02
Y = np.arange(0, 8, Y_STEP)


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * Y_STEP * np.sum(Y**2 / (1 + np.exp(Y**2 - eta)))


def fermi_three_half(eta):
    return (8 / (3 * np.sqrt(np.pi)) * Y_STEP
            * np.sum(Y**4 / (1 + np.exp(Y**2 - eta))))


eta_gate = brentq(lambda z: N_BAND * fermi_half(z) - N_GATE, -2, 10)


def gate_surface_field(u):
    """Field at the gate surface when the band bending is u thermal voltages."""
    work = N_GATE * u - N_BAND * (fermi_three_half(eta_gate)
                                  - fermi_three_half(eta_gate - u))
    return np.sqrt(2 * VT * work / EPS_SI)


u_gate = brentq(lambda u: gate_surface_field(u) * L_eff + 2 * VT * u - DW, 1e-3, 6)
E_poly = gate_surface_field(u_gate)


def gate_poisson(x, y):
    return [y[1], (N_GATE - N_BAND * fermi_half(eta_gate - y[0])) / (EPS_SI * VT)]


def reached_surface(x, y):
    return y[0] - u_gate


reached_surface.terminal = True
slope = (fermi_half(eta_gate + 1e-4) - fermi_half(eta_gate - 1e-4)) / 2e-4
screening = np.sqrt(N_BAND * slope / (EPS_SI * VT))
gate_run = solve_ivp(gate_poisson, (0, 50), [1e-4, 1e-4 * screening],
                     events=reached_surface, rtol=1e-8, atol=1e-11)
assert len(gate_run.t_events[0]) == 1
assert abs(gate_run.y_events[0][0][1] * VT / E_poly - 1) < 1e-3

# Quantum confinement between hard walls, heavy-mass valleys of a (001) film
MASS = 0.916


def levels(mass, h):
    x = np.arange(1, round(T_SI / h)) * h
    hop = HB2M / mass / h**2
    return eigh_tridiagonal(2 * hop + E0 * x, np.full(len(x) - 1, -hop),
                            eigvals_only=True)


def population_ratio(mass, h):
    """Quantum over classical population at equal Fermi level."""
    wave = np.sqrt(4 * np.pi * HB2M / mass / VT)       # thermal wavelength, nm
    classical = VT / E0 * (1 - np.exp(-E0 * T_SI / VT)) / wave
    return np.sum(np.exp(-levels(mass, h) / VT)) / classical, wave


E1 = -ai_zeros(1)[0][0] * (HB2M / MASS * E0**2) ** (1 / 3)
assert abs(levels(MASS, 0.02)[0] / E1 - 1) < 5e-3
ratio_q, _ = population_ratio(MASS, 0.02)
quantum_shift = -VT * np.log(ratio_q)
# Near-classical check: a hard wall removes a quarter thermal wavelength.
ratio_heavy, wave_heavy = population_ratio(1000 * MASS, 0.01)
assert abs(ratio_heavy - (1 - wave_heavy * E0 / (4 * VT))) < 0.02

# Decay length of source and drain disturbances
k_end = brentq(lambda k: RATIO * np.tan(k * T_OX) * np.tan(k * T_SI / 2) - 1,
               1e-4, 0.99 * np.pi / T_SI)
H_END = 0.05
_, _, eps_end, _ = mesh(T_SI, T_OX, H_END)
stiff = (np.diag((eps_end[:-1] + eps_end[1:]) / H_END)
         - np.diag(eps_end[1:-1] / H_END, 1) - np.diag(eps_end[1:-1] / H_END, -1))
weight = np.diag((eps_end[:-1] + eps_end[1:]) * H_END / 2)
k_numeric = np.sqrt(eigh(stiff, weight, eigvals_only=True,
                         subset_by_index=[0, 0])[0])
assert abs(k_numeric / k_end - 1) < 2e-3

# Tunnelling through the oxide from the conduction-band edge at the surface
# (confinement energy left out), and high-field limits
BARRIER, M_OX, BREAKDOWN = 3.1, 0.4, 10.0


def kappa(x):
    return np.sqrt(M_OX * (BARRIER - E_ox * x) / HB2M)


attenuation = np.exp(-2 * quad(kappa, 0, T_OX)[0])
wave_run = solve_ivp(lambda x, y: [y[1], kappa(x)**2 * y[0]], (T_OX, 0),
                     [1.0, -kappa(T_OX)], rtol=1e-9, atol=1e-11)
# The WKB exponential alone leaves out a slowly varying prefactor, which
# changes the result by a few per cent here.
assert abs(wave_run.y[0, -1]**-2 / attenuation - 1) < 0.08
assert E0 * T_SI < GAP and 10 * E_ox < BREAKDOWN

CM2 = 1e14      # nm^-2 to cm^-2
print(f"film thickness: {T_SI:.1f} nm; each oxide: {T_OX:.1f} nm")
print(f"work-function difference: {DW:.2f} eV")
print(f"relative permittivities: silicon {K_SI}, oxide {K_OX}")
print(f"permittivity ratio: {RATIO:.3f}")
print(f"temperature: {TEMP:.0f} K; thermal voltage: {1e3*VT:.2f} mV")
print(f"intrinsic density (rough): {N_I*1e21:.1e} cm^-3")
print(f"effective silicon thickness: {L_eff:.2f} nm")
print(f"FIELD IN FILM, formula: {10*E0:.4f} MV/cm = {E0:.5f} V/nm")
print(f"field in film, Poisson at Vg=0: {10*zero['mid']:.4f} MV/cm")
print(f"wrong field if oxide drops are ignored: {10*DW/T_SI:.3f} MV/cm")
print(f"field in oxides: {10*E_ox:.4f} MV/cm")
print(f"drop in film: {E0*T_SI:.4f} V; in each oxide: {E_ox*T_OX:.5f} V")
print(f"mid-film field at Vg=-0.1 V: {10*minus['mid']:.4f} MV/cm")
print(f"mid-film field at Vg=+0.1 V: {10*plus['mid']:.4f} MV/cm")
print(f"front surface potential at Vg=0: {phi_front:.5f} V")
print(f"electron layer depth VT/E: {VT/E0:.3f} nm")
print(f"electron sheet at Vg=0, formula: {sheet0*CM2:.3e} cm^-2")
print(f"electron sheet at Vg=0, Poisson: {zero['sheet']*CM2:.3e} cm^-2")
print(f"effective sheet distance from gate 1: {sheet_position:.3f} nm")
print(f"sheet for 1% field error, formula: {sheet_limit*CM2:.3e} cm^-2")
print(f"gate bias for 1% field error: +/-{vg_limit:.3f} V")
print(f"mid-film field at Vg=0.5 V: {10*strong['mid']:.3f} MV/cm")
print(f"residual doping (rough): {N_RES*1e21:.1e} cm^-3")
print(f"field change across film from it: {1e7*doping_change:.1f} V/cm")
print(f"poly gate doping (rough): {N_GATE*1e21:.1e} cm^-3")
print(f"band density of states (rough): {N_BAND*1e21:.1e} cm^-3")
print(f"drop in each poly gate: {1e3*VT*u_gate:.1f} mV")
print(f"film field with poly gates, same work-function difference: {10*E_poly:.3f} MV/cm")
print(f"field reduction by gate depletion alone: {100*(1-E_poly/E0):.1f} %")
print(f"confinement mass (rough): {MASS} electron masses")
print(f"confinement ground level: {E1:.3f} eV")
print(f"quantum/classical population: {ratio_q:.4f}")
print(f"equivalent gate-voltage shift: {1e3*quantum_shift:.1f} mV")
print(f"end-effect decay length: {1/k_end:.2f} nm")
print(f"distance for decay to 1%: {np.log(100)/k_end:.1f} nm")
print(f"silicon gap (rough): {GAP:.2f} eV")
print(f"gap minus film drop: {GAP-E0*T_SI:.3f} eV")
print(f"oxide breakdown field (rough): {BREAKDOWN:.0f} MV/cm")
print(f"oxide field / breakdown field: {10*E_ox/BREAKDOWN:.3f}")
print(f"oxide barrier (rough): {BARRIER} eV; mass (rough): {M_OX} m_e")
print(f"oxide tunnelling attenuation: {attenuation:.2e}")
print("tests ok")
```

It prints:

```
film thickness: 10.0 nm; each oxide: 1.0 nm
work-function difference: 1.10 eV
relative permittivities: silicon 11.7, oxide 3.9
permittivity ratio: 3.000
temperature: 300 K; thermal voltage: 25.85 mV
intrinsic density (rough): 1.0e+10 cm^-3
effective silicon thickness: 16.00 nm
FIELD IN FILM, formula: 0.6875 MV/cm = 0.06875 V/nm
field in film, Poisson at Vg=0: 0.6875 MV/cm
wrong field if oxide drops are ignored: 1.100 MV/cm
field in oxides: 2.0625 MV/cm
drop in film: 0.6875 V; in each oxide: 0.20625 V
mid-film field at Vg=-0.1 V: 0.6872 MV/cm
mid-film field at Vg=+0.1 V: 0.6872 MV/cm
front surface potential at Vg=0: 0.34375 V
electron layer depth VT/E: 0.376 nm
electron sheet at Vg=0, formula: 2.239e+08 cm^-2
electron sheet at Vg=0, Poisson: 2.239e+08 cm^-2
effective sheet distance from gate 1: 3.376 nm
sheet for 1% field error, formula: 5.634e+10 cm^-2
gate bias for 1% field error: +/-0.145 V
mid-film field at Vg=0.5 V: 0.486 MV/cm
residual doping (rough): 1.0e+15 cm^-3
field change across film from it: 154.7 V/cm
poly gate doping (rough): 1.0e+20 cm^-3
band density of states (rough): 2.9e+19 cm^-3
drop in each poly gate: 40.7 mV
film field with poly gates, same work-function difference: 0.637 MV/cm
field reduction by gate depletion alone: 7.4 %
confinement mass (rough): 0.916 electron masses
confinement ground level: 0.136 eV
quantum/classical population: 0.0635
equivalent gate-voltage shift: 71.3 mV
end-effect decay length: 4.92 nm
distance for decay to 1%: 22.6 nm
silicon gap (rough): 1.12 eV
gap minus film drop: 0.433 eV
oxide breakdown field (rough): 10 MV/cm
oxide field / breakdown field: 0.206
oxide barrier (rough): 3.1 eV; mass (rough): 0.4 m_e
oxide tunnelling attenuation: 1.34e-05
tests ok
```
